\section*{Thermoelastic damping of a loaded tungsten wire}

A round wire of diameter $d$ carries a static tensile stress $\sigma_0$ and bends at angular frequency $\omega$. The task is its thermoelastic loss $1/Q$.

\textbf{Conventions.} Tension is positive, $T$ is the ambient temperature, $\theta$ the local deviation from it, and $x$ the distance from the neutral plane. Heat capacity $c$ is per volume at constant stress, $k$ is the thermal conductivity, and $D=k/c$. $Q$ is $2\pi$ times the peak bending energy divided by the energy lost per cycle; work against the tension is not counted as bending energy.

\textbf{Premises.} Strains are small, the surface is thermally insulated, heat flow along the axis is neglected, and the loss is taken to first order in the relaxation strength $\Delta$.

\textbf{Data.} The model wire is a tungsten single crystal with its axis along $\langle100\rangle$.
\begin{itemize}
\item Given: $d$ = 0.1 mm, $\sigma_0$ = 1 GPa, $\omega/2\pi$ = 10 kHz, $T$ = 293 K.
\item Compiled: $C_{11}$ = 522.39 GPa and $C_{12}$ = 204.37 GPa (room temperature, Blaschke), taken as isothermal; linear expansion $\alpha_0$ = 4.5 ppm/K (293 K, Kaye and Laby Online), taken as the value at zero stress.
\item Assumed: $c$ = 2.5 J/(cm$^3$ K), $D$ = 70 mm$^2$/s, and $\beta=(1/E)\,dE/dT$ = −100 ppm/K.
\end{itemize}
Under uniaxial stress the lateral stresses vanish, so each lateral strain is $-C_{12}/(C_{11}+C_{12})$ times the axial one. Hence
\begin{equation}
E=C_{11}-\frac{2C_{12}^2}{C_{11}+C_{12}},
\end{equation}
which gives 407 GPa.

\subsection*{Wrong attempt (do not use)}

\textbf{This attempt is wrong.} Bending adds a stress $\sigma_1$ to $\sigma_0$. The static part does not vary in time, so the attempt drops it and writes the heat balance as
\begin{equation}
c\,\dot\theta=k\nabla^2\theta-T\alpha_0\dot\sigma_1 .
\label{eq:wrong}
\end{equation}
Solving this in thermal modes of the cross-section, by the steps set out in the mended derivation, gives
\begin{equation}
\frac1Q=\Delta_0\sum_n f_n\frac{\omega\tau_n}{1+\omega^2\tau_n^2},\qquad
\Delta_0=\frac{E\alpha_0^2T}{c}.
\end{equation}
With $\Delta_0$ = 0.0967 percent, the wrong answer is $Q$ = 2270.

\subsection*{The symptom}

The answer contains neither $\sigma_0$ nor $\beta$: it predicts the same damping at every load. The data contradict this. With a modulus that depends on temperature, the axial strain is
\begin{equation}
\varepsilon(\sigma,T)=\frac{\sigma}{E(T)}+\int^{T}\alpha_0\,dT' .
\label{eq:strain}
\end{equation}
Let $\alpha_\sigma=(\partial\varepsilon/\partial T)_\sigma$ be the expansion coefficient under load. Mixed second derivatives of $\varepsilon$ must agree, so
\begin{equation}
\left(\frac{\partial\alpha_\sigma}{\partial\sigma}\right)_T
=\frac{d}{dT}\frac1E=-\frac{\beta}{E}.
\end{equation}
The attempt has zero on the left. The right side is 0.245 ppm/K per GPa.

\subsection*{The faulty line}

The fault is in Eq.~\eqref{eq:wrong}. The static stress has no time derivative, but it changes the coefficient that multiplies $\dot\sigma_1$. That coefficient must be taken at $\sigma_0$, not at zero stress.

\subsection*{Mended derivation}

\textbf{Coefficient.} For the Gibbs energy per volume $g(\sigma,T)$, $\varepsilon=-\partial g/\partial\sigma$ and the entropy per volume is $s=-\partial g/\partial T$. Therefore $(\partial s/\partial\sigma)_T=(\partial\varepsilon/\partial T)_\sigma$, and Eq.~\eqref{eq:strain} gives at $\sigma_0$
\begin{equation}
\alpha_\sigma=\alpha_0-\frac{\beta\sigma_0}{E}.
\label{eq:alpha}
\end{equation}
Setting $T\dot s=k\nabla^2\theta$ and linearising yields
\begin{equation}
c\,\dot\theta=k\nabla^2\theta-T\alpha_\sigma\dot\sigma_1 .
\end{equation}

\textbf{Modes.} For curvature amplitude $K$, the driving stress is $\sigma_1=EKx\cos\omega t$. Let $u_n$ be the modes of the cross-section, with $\nabla^2u_n=-q_n^2u_n$, zero normal derivative at the surface and $\langle u_mu_n\rangle=\delta_{mn}$, where brackets denote the cross-section mean. Write $x=\sum_n x_nu_n$ and $\theta=\mathrm{Re}\sum_n\theta_nu_ne^{i\omega t}$. The heat balance becomes
\begin{equation}
\theta_n=-\frac{T\alpha_\sigma EK}{c}\,x_n\frac{i\omega\tau_n}{1+i\omega\tau_n},
\qquad \tau_n=\frac1{Dq_n^2}.
\end{equation}

\textbf{Loss.} Heat conduction dissipates $k|\nabla\theta|^2/T$ per volume and time. Since $\langle|\nabla u_n|^2\rangle=q_n^2$ and the cross terms vanish, the loss per volume and cycle is
\begin{equation}
W=\frac{\pi}{\omega T}\sum_n\frac{c}{\tau_n}|\theta_n|^2
=\frac{\pi T\alpha_\sigma^2E^2K^2}{c}\sum_n x_n^2\frac{\omega\tau_n}{1+\omega^2\tau_n^2}.
\end{equation}
The peak bending energy per volume is $U=\tfrac12EK^2\langle x^2\rangle$. Both $W$ and $U$ scale as $K^2$, so a curvature that varies slowly along the wire leaves their ratio unchanged. With $1/Q=W/(2\pi U)$,
\begin{equation}
\frac1Q=\Delta\sum_n f_n\frac{\omega\tau_n}{1+\omega^2\tau_n^2},\qquad
\Delta=\frac{E\alpha_\sigma^2T}{c},\qquad
f_n=\frac{x_n^2}{\langle x^2\rangle}.
\label{eq:Q}
\end{equation}
Completeness of the modes gives $\sum_nf_n=1$.

\textbf{Flexing reed.} For a narrow rectangular reed of thickness $h$ under uniaxial stress, the modes that overlap with $x$ are $\sin[(2n+1)\pi x/h]$, $n=0,1,2,\dots$ Projection gives
\begin{equation}
\tau_n=\frac{h^2}{(2n+1)^2\pi^2D},\qquad
f_n=\frac{96}{\pi^4(2n+1)^4}.
\end{equation}
The first mode carries 98.6 percent of the strength. Without static load, $\alpha_\sigma=\alpha_0$.

\textbf{Round wire.} The modes are proportional to $J_1(2z_nr/d)\cos\varphi$, where $r$ and $\varphi$ are polar coordinates with $x=r\cos\varphi$, and $z_n$ are the positive roots of $J_1'(z)=0$, numbered from $n=0$. Projection gives
\begin{equation}
\tau_n=\frac{d^2}{4z_n^2D},\qquad
f_n=\frac{8}{z_n^2(z_n^2-1)}.
\end{equation}
For the first mode $4z_0^2$ = 13.56, so $\tau_0=d^2/(4z_0^2D)$ = 0.0105 ms. This mode carries 98.7 percent of the strength; the first three together carry 99.92 percent. The numbers on this page use these three terms.

\subsection*{Size of the error}

Equation~\eqref{eq:alpha} gives $\alpha_\sigma$ = 4.75 ppm/K instead of 4.5 ppm/K. The relaxation strength becomes $\Delta$ = 0.108 percent, and Eq.~\eqref{eq:Q} gives

\begin{center}
\begin{tabular}{lcc}
 & Expansion coefficient (ppm/K) & $Q$ \\
\hline
Wrong attempt & 4.5 & 2270 \\
Mended result & 4.75 & 2040
\end{tabular}
\end{center}

The times $\tau_n$ and weights $f_n$ are the same in both calculations, so the error does not depend on frequency:
\begin{equation}
\frac{(1/Q)_{\mathrm{wrong}}}{(1/Q)_{\mathrm{right}}}
=\left(\frac{\alpha_0}{\alpha_0-\beta\sigma_0/E}\right)^2 .
\end{equation}
For this model wire the attempt puts the damping 10.1 percent too low. The sign follows from $\alpha_0>0$, $\beta<0$ and $\sigma_0>0$: the wire softens on heating, so a tensile load stretches it further and adds to its thermal expansion.